# Biexciton binding in a quantum well is smallest for equal masses

## Model and conventions

A biexciton of two electrons (mass $m_e$) and two holes (mass $m_h$) moves in the plane of a model CdTe/CdMgTe well of fixed width $L$. The premises are:

- Both carriers meet hard walls and stay in the lowest subband, so both have the density $\rho(z)=(2/L)\cos^2(\pi z/L)$ for $|z|<L/2$.
- The bands are parabolic and isotropic in the plane, and one permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ applies throughout.
- The two electrons have opposite spins, and so have the two holes. The orbital function is then symmetric under exchange within each pair.

Two carriers at in-plane distance $r$ interact with energy $+v(r)$ for like charges and $-v(r)$ for opposite charges, where

$$v(r)=\frac{e^2}{4\pi\varepsilon}\int\!\!\int\frac{\rho(z)\rho(z')\,dz\,dz'}{\sqrt{r^2+(z-z')^2}} .$$

For $L\to0$ this becomes the ideal two-dimensional Coulomb energy $e^2/(4\pi\varepsilon r)$, for which the statements below hold as well.

The reduced mass $\mu$, with $1/\mu=1/m_e+1/m_h$, is held fixed. The mass ratio enters through

$$\sigma=\frac{m_e}{m_h},\qquad \xi=\mu\left(\frac1{m_e}-\frac1{m_h}\right)=\frac{1-\sigma}{1+\sigma},\qquad -1<\xi<1 .$$

Energies are counted from the subband edges. The exciton has energy $-E_X$, the biexciton has lowest energy $E(\xi)$, and its binding energy is $B(\xi)=-2E_X-E(\xi)$.

## Statements

**1. Mass-ratio bound.** $B$ is an even, convex function of $\xi$. Hence $B(0)\le B(\xi)$, and $B$ does not decrease as $|\xi|$ grows. The ratios $\sigma$ and $1/\sigma$ give the same binding.

**2. Two-point bound.** For $0<\alpha<\beta<1$,

$$\frac{\beta B(\alpha)-\alpha B(\beta)}{\beta-\alpha}\;\le\;B(0)\;\le\;B(\alpha).$$

**3. Heavy holes.** Let $U(R)$ be the lowest energy of two electrons of mass $\mu$ around two holes fixed at distance $R$, with the hole repulsion included. Let $U$ have its minimum at $R_0>0$ with curvature $k=U''(R_0)>0$, and let the adiabatic expansion in $s=\sqrt\sigma$ hold through $s^2$. Then

$$B=W-C\,s+D\,s^2+O(s^3),\qquad W=-2E_X-U(R_0),\qquad C=\hbar\sqrt{\frac{k}{2\mu}} .$$

The term $-Cs$ is the zero-point vibration of the holes.

**4. Exciton scale.** $E_X\le4\,\mathrm{Ry}^*$, with $\mathrm{Ry}^*=\mu e^4/[2(4\pi\varepsilon)^2\hbar^2]$.

## The inverse problem

The following binding energies were made for this exercise and rounded, in the form a numerical calculation for the model well would give them. Each has an independent standard uncertainty $u=$ 0.02 meV. The mass ratios are set by the calculation and have no error.

| Point | $\sigma$ | $\xi$ | $B$ (meV) |
|---|---|---|---|
| 1 | 0.01 | 0.980 | 7.97 |
| 2 | 0.04 | 0.923 | 6.13 |
| 3 | 0.09 | 0.835 | 4.75 |
| 4 | 0.25 | 0.600 | 3.21 |
| 5 | 0.5 | 0.333 | 2.62 |

The reduced mass is an assumed 0.08 free-electron masses. Find the clamped-hole binding $W$, the vibration coefficient $C$, the stiffness $k$, and an interval for the binding at equal masses.

## Solution

**Consistency.** From point 5 up to point 1, the slopes $\Delta B/\Delta\xi$ between neighbours are 2.21, 6.56, 15.6 and 32.2 meV. They are positive and increase, as statement 1 requires.

**Heavy-hole parameters.** Points 1 to 3 lie at $s=h,2h,3h$ with $h=$ 0.1. The inversion sets the remainder $O(s^3)$ to zero, which gives

$$W=3B_1-3B_2+B_3,\qquad C=\frac{5B_1-8B_2+3B_3}{2h},\qquad D=\frac{B_1-2B_2+B_3}{2h^2},$$

$$u_W=\sqrt{19}\,u,\qquad u_C=\frac{7u}{\sqrt2\,h},\qquad k=\frac{2\mu C^2}{\hbar^2},\qquad u_k=\frac{2k\,u_C}{C}.$$

| Parameter | Value | Standard uncertainty | Unit |
|---|---|---|---|
| $W$ | 10.27 | 0.09 | meV |
| $C$ | 25.3 | 1.0 | meV |
| $k$ | 1.34 | 0.11 | meV/nm² |

At point 1 the term $Cs$ lowers the binding by 2.53 meV, and the term $Ds^2$ restores 0.230 meV.

**Equal masses.** Statement 2 with $\alpha=\xi_5$ and $\beta=\xi_4$ gives

$$B_{\rm low}\le B(0)\le B_5,\qquad B_{\rm low}=\frac{\xi_4B_5-\xi_5B_4}{\xi_4-\xi_5},\qquad u_{\rm low}=\frac{\sqrt{\xi_4^2+\xi_5^2}}{\xi_4-\xi_5}\,u .$$

The lower end is 1.88 meV with standard uncertainty 0.05 meV. The upper end is 2.62 meV with standard uncertainty 0.02 meV. This interval uses statement 1 alone and does not depend on the expansion in $s$.

**Relative to the exciton.** With the static dielectric constant of CdTe, $\varepsilon_r=$ 10.2 (300 K, compiled by Rakita 2019), the model has $4\,\mathrm{Ry}^*=$ 41.8 meV. By statement 4, the central value of the lower end means that $B(0)/E_X$ is at least 0.045.

## Proofs

### Statement 1

From the definitions, $1/m_e=(1+\xi)/2\mu$ and $1/m_h=(1-\xi)/2\mu$. With electron momenta $\mathbf p_i$ and hole momenta $\mathbf P_j$, the Hamiltonian is therefore

$$H(\xi)=\frac{1}{4\mu}\Big(\sum_i p_i^2+\sum_j P_j^2\Big)+V+\xi K,\qquad K=\frac1{4\mu}\Big(\sum_i p_i^2-\sum_j P_j^2\Big).$$

Here $V$ is the sum of the six pair energies, which does not contain the masses. Thus $H$ is linear in $\xi$.

$E(\xi)$ is the lower limit of $\langle\psi|H(\xi)|\psi\rangle$ over normalised $\psi$ of the required symmetry with finite kinetic energy. This set of functions does not depend on $\xi$. Let $\xi=t\alpha+(1-t)\beta$ with $0\le t\le1$. For every such $\psi$,

$$\langle H(\xi)\rangle=t\langle H(\alpha)\rangle+(1-t)\langle H(\beta)\rangle\ge tE(\alpha)+(1-t)E(\beta).$$

Taking the lower limit on the left shows that $E$ is concave.

Exchanging the coordinates of the electron pair with those of the hole pair leaves $V$ unchanged, because both like-charge repulsions have the same form $v$. It reverses $K$ and maps the set of functions onto itself. Hence $E(-\xi)=E(\xi)$.

An exciton at rest has the Hamiltonian $p^2/2\mu-v(r)$, so $E_X$ depends on $\mu$ but not on $\xi$. Therefore $B=-2E_X-E$ is convex and even. It follows that

$$B(0)\le\tfrac12B(\xi)+\tfrac12B(-\xi)=B(\xi).$$

For $0\le\alpha<\beta$, the point $\alpha$ lies between $-\beta$ and $\beta$, where $B$ has equal values. Convexity then gives $B(\alpha)\le B(\beta)$.

### Statement 2

Write $\alpha=(\alpha/\beta)\,\beta+(1-\alpha/\beta)\cdot0$. Convexity gives

$$B(\alpha)\le\frac{\alpha}{\beta}B(\beta)+\Big(1-\frac\alpha\beta\Big)B(0).$$

Solving for $B(0)$ yields the lower bound. The upper bound is statement 1.

### Statement 3

The relative motion of the holes has reduced mass $m_h/2$. For zero angular momentum, the substitution $\chi(R)=\varphi(R)/\sqrt R$ turns the radial equation in the plane into

$$-\frac{\hbar^2}{m_h}\Big(\varphi''+\frac{\varphi}{4R^2}\Big)+U(R)\varphi=E\varphi .$$

Near the minimum, $U=U(R_0)+\tfrac12k(R-R_0)^2$ plus higher powers. The harmonic part contributes the zero-point energy

$$\frac{\hbar}{2}\sqrt{\frac{2k}{m_h}}=\frac\hbar2\sqrt{\frac{2k\sigma}{\mu(1+\sigma)}}=\hbar\sqrt{\frac{k}{2\mu}}\;s+O(s^3),$$

because $m_h=\mu(1+\sigma)/\sigma$. This is $Cs$.

The other corrections start at order $\sigma=s^2$ and are collected in $D$:

- The term $\varphi/4R^2$ carries the factor $1/m_h$.
- The electron mass is $m_e=\mu(1+\sigma)$ instead of $\mu$.
- The squared vibration amplitude scales as $m_h^{-1/2}$. The quartic part of $U$ in first order and its cubic part in second order therefore both scale as $1/m_h$.
- The coupling of electron motion to hole motion carries the factor $1/m_h$.

### Statement 4

Since $\sqrt{r^2+(z-z')^2}\ge r$ and $\rho$ is normalised, $v(r)\le e^2/(4\pi\varepsilon r)$. The exciton energy in the well is therefore no lower than that of the ideal two-dimensional exciton.

With $a=4\pi\varepsilon\hbar^2/(\mu e^2)$, the function $f=e^{-2r/a}$ satisfies

$$-f''-\frac{f'}r-\frac{2}{ar}f=-\frac4{a^2}f .$$

It has no node, so it is the ground state. Multiplication by $\hbar^2/2\mu$ gives the energy $-4\,\mathrm{Ry}^*$, which proves the bound.

### Inversion and errors

The three heavy-hole data obey the linear system

$$\begin{pmatrix}B_1\\B_2\\B_3\end{pmatrix}=\begin{pmatrix}1&-h&h^2\\1&-2h&4h^2\\1&-3h&9h^2\end{pmatrix}\begin{pmatrix}W\\C\\D\end{pmatrix},$$

and its inverse matrix $G$ contains the coefficients used in the solution. For independent errors of equal size $u$, the covariance matrix of the parameters is $u^2GG^{T}$. Its relevant elements are

$$u_W^2=(9+9+1)u^2=19u^2,\qquad u_C^2=\frac{25+64+9}{4h^2}u^2=\frac{49}{2h^2}u^2,\qquad \mathrm{cov}(W,C)=\frac{15+24+3}{2h}u^2=\frac{21}{h}u^2 .$$

The correlation coefficient of $W$ and $C$ is $\sqrt{18/19}=$ 0.973, so their errors tend to have the same sign. At fixed $u$, halving $h$ doubles $u_C$ and leaves $u_W$ unchanged.

Two systematic errors follow from the same matrix:

- An offset $\delta$ common to the three data shifts $W$ by $\delta$ and leaves $C$ and $k$ unchanged, because the coefficients in $C$ add to zero.
- A term $Fs^3$ in the data, left out of the fit, shifts $W$ by $6h^3F$ and $C$ by $11h^2F$. Reducing $h$ lowers this error while it raises $u_C$.

With $\mu$ fixed, $k\propto C^2$ gives $u_k/k=2u_C/C$ to first order. A relative error in the assumed $\mu$, at given $C$, passes unchanged into $k$.

The lower end $B_{\rm low}$ is linear in $B_5$ and $B_4$, with coefficients $\xi_4/(\xi_4-\xi_5)$ and $-\xi_5/(\xi_4-\xi_5)$. Adding the two independent contributions in quadrature gives $u_{\rm low}$.